# Equilibrium shape of a rectangular island with unequal edge tensions

## Problem

A flat island, one atomic layer high, lies on a crystal surface. It is a rectangle with two edges of length $L$ and line tension $g_1$, and two edges of length $W$ and line tension $g_2$. Line tension is the energy per unit length of edge. The island keeps its number of atoms, so its area $A=LW$ is fixed, and its atoms can move from one edge to another until the edge energy is lowest.

(a) Find the lengths that minimise the edge energy, and the ratio $L/W$ when $g_1:g_2=1:3$.

(b) Find how the energy rises when the island has another aspect ratio.

(c) Decide whether a non-rectangular island could have a lower energy, if all its edges run along the same two directions.

(d) Apply the results to an island on Si(001) with $A=30000$ Å$^2$, $g_1=0.008$ eV/Å and $g_2=0.024$ eV/Å. Estimate the effects that the model neglects at 900 K.

The algebra is in atomic units (energies in hartree, lengths in bohr). The numbers are in eV and Å.

## Solution

### (a) The minimum

There are two edges of each kind, so

$$E=2(g_1L+g_2W).$$

The tensions are taken as constants, independent of the edge lengths. A fixed energy for each of the four corners would add a constant and leave the minimum where it is.

The lengths are tied by $W=A/L$, which leaves one variable:

$$E(L)=2\left(g_1L+\frac{g_2A}{L}\right),\qquad
\frac{dE}{dL}=2\left(g_1-\frac{g_2A}{L^2}\right).$$

Setting the derivative to zero gives $L^2=g_2A/g_1$. With the positive root, and $W=A/L$,

$$L_0=\sqrt{\frac{g_2A}{g_1}},\qquad W_0=\sqrt{\frac{g_1A}{g_2}},\qquad
\frac{L_0}{W_0}=\frac{g_2}{g_1}.$$

The second derivative, $4g_2A/L^3$, is positive, so this is a minimum. To see that no distant rectangle does better, use $\sqrt{LW}=\sqrt A$ and complete a square:

$$E-4\sqrt{g_1g_2A}=2\left(g_1L+g_2W-2\sqrt{g_1L}\sqrt{g_2W}\right)
=2\left(\sqrt{g_1L}-\sqrt{g_2W}\right)^2\ge 0.$$

The lowest energy is therefore

$$E_0=4\sqrt{g_1g_2A},$$

and it is reached when $g_1L=g_2W$. The two pairs of edges then carry equal energy.

For $g_1:g_2=1:3$ the result is $L_0/W_0=3$. The cheap edges are three times as long as the dear ones. The area sets the size of the island but not its ratio.

The balance has a simple meaning. Lengthening the island by a small fraction $\delta$ shortens its width by the same fraction, to first order. The cheap pair gains energy $2g_1L\delta$ and the dear pair loses $2g_2W\delta$. At the minimum the two changes cancel.

If $g_1=g_2$, the island is a square. If $g_2/g_1$ grows at fixed area, the island becomes a needle, and the continuum description fails when $W_0$ approaches the width of one atomic row.

### (b) The cost of another aspect ratio

Every rectangle of area $A$ can be written as $L=L_0e^{u}$, $W=W_0e^{-u}$, because the product is still $L_0W_0=A$. Since $g_1L_0=g_2W_0=E_0/4$,

$$E=2\left(\frac{E_0}{4}e^{u}+\frac{E_0}{4}e^{-u}\right)=E_0\cosh u,
\qquad \frac{L}{W}=\frac{L_0}{W_0}\,e^{2u}.$$

For small $u$ the relative cost is $u^2/2$, so the minimum is shallow.

Two cases with tensions 1 to 3 show the scale. A square needs $e^{2u}=1/3$, so $e^u=1/\sqrt3$ and

$$\cosh u=\frac12\left(\frac1{\sqrt3}+\sqrt3\right)=\frac{2}{\sqrt3}\approx1.155.$$

A rectangle turned the wrong way, with its dear edges three times as long as its cheap ones, needs $e^{2u}=1/9$, so $e^u=1/3$ and $\cosh u=\frac12(\frac13+3)=\frac53$.

### (c) Other shapes with the same edge directions

Build the island from equal square cells joined through their sides. Let its bounding box have length $w$ along the cheap edges and height $h$ along the dear edges. Because the island is connected, it occupies every column and every row of the box.

Each column has a highest cell with an exposed top and a lowest cell with an exposed bottom. Together the columns contribute at least $2g_1w$. In the same way, the left and right ends of the rows contribute at least $2g_2h$. Hence

$$E\ge 2(g_1w+g_2h)\ge4\sqrt{g_1g_2wh}\ge4\sqrt{g_1g_2A}=E_0.$$

The second inequality is the completed square of part (a), applied to the box. The third holds because the island fits inside its box, so $wh\ge A$. No such island beats the best rectangle. Notches and side arms cannot bring the energy below $E_0$.

A count on small islands agrees. Among all 3010 staircase shapes of 27 cells, with exposed sides costing 1 and 3, the best is the 9 by 3 rectangle. Its energy is $2(9+3\times3)=36$, and the next lowest energy is 38. Of 300 connected islands grown by adding cells at random, the lowest has energy 46.

The argument concerns equilibrium. In diffusion-limited aggregation, atoms stick where they arrive and do not rearrange. The resulting shape depends on where the atoms happened to stick, and the rule $L/W=g_2/g_1$ does not apply to it.

### (d) An island on Si(001)

Surface atoms on Si(001) pair into dimers, which form parallel rows. Edges along the island's own dimer rows are the cheap ones, and edges across the row ends are the dear ones. The two tensions given are rough typical values, rounded to make their ratio 3. The lengths are

$$L_0=\sqrt{3\times30000}=300\ \text{Å},\qquad
W_0=\sqrt{30000/3}=100\ \text{Å},$$

or 30 nm by 10 nm. The cheap pair costs $2\times0.008\times300=4.8$ eV and the dear pair $2\times0.024\times100=4.8$ eV. The total is $E_0=9.6$ eV, or 0.353 hartree.

A square of the same area has sides of 173.2 Å and energy 11.085 eV, which is 15.5 percent above $E_0$. Its perimeter is shorter, 693 Å against 800 Å, but more of it is dear. The rectangle turned the wrong way costs 16.0 eV.

**Thermal kinks.** At finite temperature an edge wanders sideways, and this lowers its free energy. Divide the edge into sites of width $b=7.7$ Å, roughly the dimer-row spacing. At each site let the edge jump sideways by $nb$, with $n$ any integer. The jump creates a length $|n|b$ of the other kind of edge, so it costs $|n|\epsilon$ if its corners carry no extra energy, where $\epsilon=bg'$ and $g'$ is the tension of the other edge. Treat the jumps as independent and put $q=e^{-\epsilon/kT}$. The sum over jumps is

$$\sum_{n=-\infty}^{\infty}q^{|n|}=1+\frac{2q}{1-q}=\frac{1+q}{1-q}=\coth\frac{\epsilon}{2kT}.$$

The free energy per site is $bg-kT\ln\coth(\epsilon/2kT)$. Dividing by $b$ gives the lowered tension

$$g(T)=g-\frac{kT}{b}\ln\coth\frac{\epsilon}{2kT}.$$

At 900 K, $kT=0.0776$ eV. A kink in the cheap edge costs $7.7\times0.024=0.185$ eV, and one in the dear edge costs $7.7\times0.008=0.062$ eV. The dear edge therefore has the cheaper kinks, and its tension falls further:

$$g_1(T)=0.0061\ \text{eV/Å},\qquad g_2(T)=0.0142\ \text{eV/Å}.$$

Their ratio is about 2.3. Put into the rectangle formula, it lowers the estimated aspect ratio from 3 to 2.3. This remains an estimate, because the input values are rough, the jumps are treated as independent, and the formula for a long edge is applied to a dear edge of only about 13 sites. An extra energy at the corners of each kink would make kinks rarer and leave the ratio closer to 3.

**Shape fluctuations.** Hold the area and the original tensions fixed, and give equal prior weight to equal intervals of $u$. The Boltzmann factor is $\exp[-E_0(\cosh u-1)/kT]\approx\exp[-E_0u^2/2kT]$, a Gaussian with $\langle u^2\rangle=kT/E_0$. Thus

$$u_{\rm rms}=\sqrt{\frac{0.0776}{9.6}}=0.090.$$

One such deviation either way takes $L/W=3e^{2u}$ to about 2.5 or 3.6. A single island can thus differ visibly from the ratio of lowest energy.

**Strain.** The surface stress inside the island differs from that outside, because the dimer rows of successive layers are perpendicular. Facing edges therefore exert opposite line forces, $F$ and $-F$ per unit length, on the crystal. Take an isotropic elastic half-space with shear modulus $\mu$ and Poisson ratio $\nu$. A tangential point force $P$ along $x$ displaces the surface along $x$ by the standard amount

$$\frac{P}{2\pi\mu}\left[\frac{1-\nu}{r}+\frac{\nu x^2}{r^3}\right],\qquad r^2=x^2+y^2.$$

For a long line of force, integrate over $y$. The second term gives $\int x^2\,dy/r^3=2$ at every distance $x$, so it cancels when two distances are compared. The first gives

$$\int_{-\infty}^{\infty}\left[\frac1{\sqrt{W^2+y^2}}-\frac1{\sqrt{b^2+y^2}}\right]dy=-2\ln\frac Wb.$$

The displacement at distance $W$ minus that at distance $b$ is therefore

$$\Delta s=-\frac{(1-\nu)F}{\pi\mu}\ln\frac Wb.$$

With fixed forces, the elastic energy plus the energy of the loads is $-\frac12\sum(\text{force}\times\text{displacement})$. The two cross terms are equal, so the interaction energy per length is minus the second force times the displacement made there by the first. The second force is $-F$, so the change from separation $b$ to $W$ is $+F\Delta s$, which is negative. Half of it belongs to each edge, whose energy per length falls by

$$\frac{F^2(1-\nu)}{2\pi\mu}\ln\frac Wb.$$

With the rough values $F=0.07$ eV/Å$^2$, $\mu=0.4$ eV/Å$^3$ and $\nu=0.25$, this is about 0.004 eV/Å for each long edge, or roughly half of $g_1$. The calculation treats those edges as infinitely long and leaves out the short edges. It gives the order of magnitude of the effect, not the new aspect ratio.

**Discrete rows.** The width holds about 13 dimer rows, so one row is 7.7 percent of it. Since $L/W=A/W^2$ at fixed area, adding or removing one row changes the ratio by roughly 15 percent.

**Comparison with real silicon.** The ratio 3 is the answer for constant tensions at equilibrium. For an island of this size at 900 K, the model of kinks without corner energy shifts the estimate to about 2.3. Strain also makes the tension depend on the width, and this dependence is logarithmic only when the edges are much longer than the distance between them. The number should be read as a rough guide to an annealed island. An island still growing can be much more elongated, because atoms attach more readily at the ends of dimer rows than along their sides. Its shape then measures attachment rates as well as edge energies.

The values used here are collected in the numerical output below.

## Computed results

```
cheap tension g1 (rough input) = 0.008 eV/angstrom
dear tension g2 (rough input) = 0.024 eV/angstrom
area A (input) = 30000 angstrom^2
cheap edge L = 300.0 angstrom = 30.00 nm
dear edge W = 100.0 angstrom = 10.00 nm
L/W, formula = 3.0000
L/W, numerical minimum = 3.0000
energy of both cheap edges = 4.800 eV
energy of both dear edges = 4.800 eV
minimum energy E0 = 9.600 eV = 0.3528 hartree
square: side = 173.2 angstrom
square: energy = 11.085 eV
square: excess over E0 = 15.5 percent
rectangle turned the wrong way: energy = 16.000 eV
cell islands: cells = 27
cell islands: staircase shapes tried = 3010
cell islands: best = 9 by 3 cells
cell islands: best energy = 36 cheap cell sides
cell islands: next energy = 38 cheap cell sides
random islands tried = 300
random islands: lowest energy = 46 cheap cell sides
temperature (input) = 900 K
kT = 0.0776 eV
row spacing b (rough input) = 7.7 angstrom
kink energy in cheap edge = 0.185 eV
kink energy in dear edge = 0.062 eV
cheap tension with kinks = 0.0061 eV/angstrom
dear tension with kinks = 0.0142 eV/angstrom
tension ratio with kinks = 2.31
rms u = 0.090
L/W at u = -rms: 2.51
L/W at u = +rms: 3.59
line force F (rough input) = 0.07 eV/angstrom^2
shear modulus mu (rough input) = 0.4 eV/angstrom^3
Poisson ratio nu (rough input) = 0.25
strain lowering per long edge = 0.0037 eV/angstrom
strain lowering / g1 = 0.47
dimer rows across the width W/b = 13.0
one row as share of the width = 7.7 percent
```
